Krein's trace formula, the Birman–Krein relation and the Friedel sum

1. Premises and conventions

I compare two self-adjoint one-particle Hamiltonians, H₀ and H = H₀ + V, with V bounded. I take the spectrum of H₀ to be purely absolutely continuous and to fill [0, ∞). Spin is left out until section 7. A star denotes complex conjugation, a dagger the adjoint, and the resolvents are

R₀(z) = (H₀ − z)⁻¹,  R(z) = (H − z)⁻¹.

I factor the potential as V = WJW, where W = |V|^(1/2) and the self-adjoint operator J, with J² = 1, carries the sign of V.

Premise P1. The operator X = W(H₀ + c)^(−1/2) is Hilbert–Schmidt for some c > 0, that is, Tr X†X is finite.

A product of two Hilbert–Schmidt operators and any number of bounded ones is trace class. Hence WR₀(z) is Hilbert–Schmidt, and

K(z) = WR₀(z)WJ = X(H₀ + c)R₀(z)X†J  (1)

is trace class and analytic in the plane cut along [0, ∞). The perturbation determinant

D(z) = det[1 + K(z)]  (2)

is therefore defined and analytic there. I use two rules for such determinants: they are multiplicative, and det(1 + PQ) = det(1 + QP) when both products are trace class. Since K(z)† = JWR₀(z*)W, the second rule gives D(z*) = D(z)*.

Premise P2. D extends continuously to each edge of the cut, the threshold z = 0 included, has no zero there, and tends to 1 uniformly as |z| → ∞.

Premise P3. For E > 0 the limits K± = K(E ± i0) exist in trace norm and are continuous in E.

The trace formula will use P1 and P2, and the relation to the scattering matrix will use P3 as well.

2. The trace of the resolvent difference

I start from the resolvent identity R = R₀ − R₀VR. Multiplying it by W from the left gives (1 + K)WR = WR₀, so that WR = (1 + K)⁻¹WR₀. Putting this back into the identity, I obtain

R − R₀ = −R₀WJ(1 + K)⁻¹WR₀.  (3)

The right side contains two Hilbert–Schmidt factors, so R − R₀ is trace class. The same expression for WR gives WRWJ = (1 + K)⁻¹K, and from it

(1 + K)⁻¹ = 1 − WRWJ,  T(z) ≡ V − VRV = WJ(1 + K)⁻¹W.  (4)

Next I differentiate the determinant. Jacobi's formula reads D′/D = Tr[(1 + K)⁻¹K′], and dR₀/dz = R₀² gives K′ = WR₀²WJ. A cyclic shift of the factors under the trace of (3) produces the same expression with a minus sign:

Tr[R(z) − R₀(z)] = −D′(z)/D(z).  (5)

This equation locates the zeros of D. Off the cut, its left side is analytic except at the eigenvalues of H. At an eigenvalue E_b < 0 of multiplicity ν it has the pole ν/(E_b − z), so D′/D has the pole ν/(z − E_b). The zeros of D are thus the bound-state energies, and the order of each zero is the multiplicity of the level. By P2 they can accumulate neither at 0 nor at −∞, so the number N_b of bound states, counted with multiplicity, is finite.

3. The spectral shift function

Let E₁ be the lowest point of the spectrum of H. The plane cut along [E₁, ∞) is simply connected and contains no zero of D, so ln D is single-valued there once I require ln D → 0 as z → −∞. With this branch I define

ξ(E) = (1/π) Im ln D(E + i0).  (6)

The symmetry D(z*) = D(z)* then gives the jump across the cut,

ln D(E + i0) − ln D(E − i0) = 2πi ξ(E).  (7)

Below E₁ the determinant is real, has no zero and tends to 1 at −∞, so it is positive and ξ = 0. Near a bound level, D is (E_b − z)^ν times an analytic function without a zero. When z passes above E_b from left to right, the argument of E_b − z falls from 0 to −π, and ξ drops by ν. For negative E, therefore, −ξ(E) is the number of bound states below E, and just below threshold

ξ(0−) = −N_b.  (8)

By P2, ξ is continuous at E = 0 and for all E > 0. Because D → 1 uniformly, ln D stays near zero along a large arc from the negative axis to the upper edge of the cut, so ξ(E) → 0 as E → ∞.

4. The trace formula

I call a function g admissible if, for some η > 0 and β > 0, it is analytic on the half-strip Re z ≥ E₁ − η, |Im z| ≤ η, and both |g| and |g′| are bounded there by a constant times exp(−β Re z). The exponential exp(−βE) is admissible. So is the Fermi function

f(E) = 1/[1 + exp((E − μ)/τ)],

with chemical potential μ and thermal energy τ > 0, since its poles lie at least πτ from the real axis and I can choose η < πτ.

Let C be the boundary of the half-strip, run counterclockwise: it comes in from +∞ above the axis and returns below it. Cauchy's formula and the spectral theorem give

g(H) − g(H₀) = −(1/2πi) ∫_C g(z)[R(z) − R₀(z)] dz.

To take the trace inside, I estimate (3) on C. There ‖R‖ ≤ 1/η, so (4) bounds the norm of (1 + K)⁻¹ by 1 + ‖V‖/η. Writing WR₀(z) = WR₀(−c)(H₀ + c)R₀(z) shows that its Hilbert–Schmidt norm grows at most linearly in |z|. The trace norm of R − R₀ thus grows at most quadratically, and the exponential decay of g makes the integral converge in trace norm.

Now I insert (5) and integrate by parts:

Tr[g(H) − g(H₀)] = (1/2πi) ∫_C g (ln D)′ dz = −(1/2πi) ∫_C g′ ln D dz.

The end terms vanish because both g and ln D tend to zero at the ends of C. I then shrink C onto the real axis, which is allowed because ln D is continuous up to both edges apart from integrable logarithmic singularities at the bound levels. The lower edge is run to the right and the upper edge to the left, so

∫_C g′ ln D dz = ∫ g′(E)[ln D(E − i0) − ln D(E + i0)] dE = −2πi ∫ g′(E)ξ(E) dE,

where the last step is (7). The result is Krein's trace formula,

Tr[g(H) − g(H₀)] = ∫ g′(E) ξ(E) dE,  (9)

with the integral taken over the real axis.

I define the change Δρ in the density of states by writing the same trace as ∫ g(E)Δρ(E) dE. Since ξ vanishes below E₁ and g decays at +∞, one more integration by parts gives

Δρ(E) = −dξ/dE,  (10)

in the sense of distributions. Each downward step of ξ contributes the term νδ(E − E_b) of a bound level, and the continuity of ξ at E = 0 excludes such a term at threshold. Integrating (10) shows that −ξ(E) is the number of states gained below E.

5. The determinant of the scattering matrix

I define the Møller operators as the strong limits

Ω± = lim exp(iHt/ħ) exp(−iH₀t/ħ) for t → ∓∞,

and the scattering operator as S = Ω₋†Ω₊. Since R − R₀ is trace class, the Kuroda–Birman theorem ensures that the limits exist and are complete, so S is unitary.

The difference Ω₋ − Ω₊ is the integral over all t of the derivative (i/ħ) exp(iHt/ħ)V exp(−iH₀t/ħ). Using Ω₊†Ω₊ = 1 and the intertwining relation HΩ₊ = Ω₊H₀, I find, between wave packets,

S − 1 = (Ω₋ − Ω₊)†Ω₊ = −(i/ħ) ∫ exp(iH₀t/ħ) VΩ₊ exp(−iH₀t/ħ) dt.  (11)

Let |E,α⟩ be the eigenstates of H₀, normalised to a delta function in energy and orthonormal in the channel label α. Between two of them the time integral in (11) gives 2πħδ(E′ − E).

To evaluate Ω₊ on such a state I write the limit t → −∞ as an Abel mean, with weight (ε/ħ) exp(εt/ħ) on t < 0 and ε → 0+. The integration gives

−iεR(E + iε)|E,α⟩ = |E,α⟩ − R(E + iε)V|E,α⟩,

where I used (H − E − iε)|E,α⟩ = (V − iε)|E,α⟩. Hence VΩ₊|E,α⟩ = T(E + i0)|E,α⟩, with T from (4). The boundary value exists by P3, and 1 + K₊ is invertible by P2.

Let Γ(E) map a state ψ to its amplitudes ⟨E,α|ψ⟩, so that Γ†Γ = δ(E − H₀). Equation (11) says that S conserves energy and acts on the channel labels at energy E as

S(E) = 1 − 2πi ΓWJ(1 + K₊)⁻¹WΓ†.  (12)

The Sokhotski–Plemelj formula gives R₀(E + i0) − R₀(E − i0) = 2πi δ(E − H₀), and therefore

K₊ − K₋ = 2πi WΓ†ΓWJ.  (13)

The left side is trace class, so ΓW is Hilbert–Schmidt and S(E) has a determinant. I move the factor ΓWJ in (12) from the left end to the right end under the determinant and then use (13):

det S(E) = det[1 − (1 + K₊)⁻¹(K₊ − K₋)] = det[(1 + K₊)⁻¹(1 + K₋)] = D(E − i0)/D(E + i0).

With (7) this becomes the Birman–Krein relation,

det S(E) = exp[−2πi ξ(E)],  E > 0.  (14)

It determines ξ from S up to an integer, which is fixed by continuity and by ξ(∞) = 0.

6. A central potential

I now take H₀ = −ħ²∇²/2m in three dimensions and a potential V(r) that is bounded, of one sign, and zero for r > a. The problem separates into radial problems, with 2l + 1 identical copies for each angular momentum l. In each of them Tr X†X = ∫ |V(r)| G_l(r,r) dr, where G_l is the kernel of the radial operator (H₀ + c)⁻¹. This kernel is bounded for r ≤ a, so P1 holds channel by channel.

For such a potential the Jost–Pais theorem identifies the radial determinant D_l with the Jost function. To state its convention I put k = √(2mE)/ħ and write j_l and n_l for the spherical Bessel and Neumann functions, with n₀(x) = −cos x/x. The radial solution that behaves like j_l(kr) at the origin is, for r > a,

ψ_l = ½[D_l (j_l − i n_l) + D_l* (j_l + i n_l)],  (15)

with D_l taken at E + i0 and the Bessel functions at kr. The Jost function of a bounded potential of finite range is entire in k, has no zero for real k ≠ 0, and tends to 1 as |k| → ∞ in the closed upper half-plane. Thus P2 holds provided D_l(0) ≠ 0, which I assume for every l; this excludes a resonance or bound state at zero energy.

The ratio of the outgoing to the incoming amplitude in (15) is S_l = exp(2iδ_l) = D_l*/D_l, which is (14) for one channel. I choose the phase shift δ_l continuous in E with δ_l(∞) = 0. Then (6) gives

ξ_l(E) = −δ_l(E)/π,  E > 0.  (16)

Continuity at threshold together with (8) yields Levinson's theorem, δ_l(0) = πN_l, where N_l counts the bound levels of the radial problem.

In three dimensions P1 fails, because the momentum integral of 1/(p²/2m + c) diverges, so I obtain the full result by summing the channels. The integral of 1/|p²/2m − z|² converges, so WR₀ is still Hilbert–Schmidt. Equations (3) and (4) and the estimate of section 4 then show that g(H) − g(H₀) is trace class, and its trace is the absolutely convergent sum of the channel traces.

To exchange this sum with the energy integral I use the sign of V. For V ≤ 0 I take J = −1, and an eigenvalue λ of the radial K(z) with normalised eigenvector φ satisfies Im λ = −(Im z)‖R₀Wφ‖². In the upper half-plane every factor 1 + λ of D_l with λ ≠ 0 therefore lies below the real axis. The sum of the principal logarithms of these factors is the branch of section 3, so ξ_l ≤ 0 for all l. For V ≥ 0 the same argument gives ξ_l ≥ 0.

With g = exp(−βE) all terms thus have one sign, and monotone convergence shows that Σ(2l + 1)|ξ_l| exp(−βE) is integrable for every β > 0. Dominated convergence then permits the exchange for every admissible g. Hence (9) and (10) hold in three dimensions with ξ = Σ(2l + 1)ξ_l, that is,

ξ(E) = −(1/π) Σ_l (2l + 1) δ_l(E) for E > 0,  ξ(0−) = −Σ_l (2l + 1)N_l = −N_b.  (17)

At each energy where the sum converges, the product of the eigenvalues of S(E) is exp[2i Σ(2l + 1)δ_l], which is again (14).

7. The Friedel sum

I fill the states with independent electrons of two spin directions and let the infinite host fix the chemical potential at the Fermi energy E_F > 0. By (9) with g = f, the potential changes the number of electrons by

ΔN = 2 Tr[f(H) − f(H₀)] = 2 ∫ f′(E) ξ(E) dE.

The function −f′ has unit area and concentrates at E_F as τ → 0. If ξ is continuous at E_F, the limit is ΔN = −2ξ(E_F). I add the premise that an impurity with Z excess positive elementary charges is screened completely, so that ΔN = Z. Equation (17) then gives the Friedel sum rule,

Z = −2ξ(E_F) = (2/π) Σ_l (2l + 1) δ_l(E_F).  (18)

The bound electrons are contained in this sum through δ_l(0) = πN_l. By (8) and (10) they number 2N_b, and the continuum between 0 and E_F supplies the remaining Z − 2N_b.

8. Illustration: Zn, Ga and Ge in a model of Cu

I model Cu as a gas of electrons with the free-electron mass, an assumed Fermi energy of 7 eV and an assumed count of 1 conduction electron per atom. The atomic numbers are 29 for Cu and 30, 31 and 32 for Zn, Ga and Ge. I assume that all four have the same inert core, so the excess charges are Z = 1, 2 and 3.

For the impurity I assume a square well, V = −V₀ for r < a, that fills the volume of one atom. All results below belong to this model. The electron density k_F³/(3π²) times the volume 4πa³/3 equals 1, so k_F a = (9π/4)^(1/3) = 1.919 and a = 1.42 Å.

I introduce the dimensionless quantities

x = ka,  s = a√(2mV₀)/ħ,  y = √(x² + s²).

Inside the well the solution is (x/y)^l j_l(yr/a). I match its value and slope to (15) at r = a, using the Wronskian j_l n_l′ − n_l j_l′ = 1/x² and the recurrence x j_l′ = l j_l − x j_(l+1), which n_l also obeys. This gives

D_l = x (x/y)^l (A_l − iB_l),  cot δ_l = A_l/B_l,  (19)

A_l = y j_(l+1)(y) n_l(x) − x j_l(y) n_(l+1)(x),

B_l = y j_(l+1)(y) j_l(x) − x j_l(y) j_(l+1)(x) = s² ∫₀¹ j_l(xt) j_l(yt) t² dt,

where the last form is Lommel's integral. At fixed x > 0 the phase shift grows continuously out of zero as the well is switched on. For y < π the integrand is positive, so B_l > 0 and the required branch is 0 < δ_l < π.

For large l, the leading terms of the Bessel series give

tan δ_l ≈ s² x^(2l+1)/[((2l + 1)!!)² (2l + 3)],

uniformly for bounded x and s. The sum (17) therefore converges uniformly on bounded energy intervals, and ξ is continuous at E_F, as (18) requires.

The limit x → 0 of (19) is cos s for l = 0 and (2l − 1)!! s^(1−l) j_(l−1)(s) for l ≥ 1. The integer N_l = −ξ_l(0) stays constant as s grows until this threshold value vanishes. Hence there is no bound level for s < π/2, and a single one, with l = 0, for π/2 < s < π. Setting x = iκ in the l = 0 determinant, exp(ix)[cos y − i(x/y) sin y], I find its energy from

cos y + (κ/y) sin y = 0,  y = √(s² − κ²),  E_b = −E_F κ²/(k_F a)².  (20)

I solve (18) and (19) for s at x = k_F a, keeping l ≤ 6; the next two channels would add 1.1 × 10⁻⁸ electrons for Ge. The largest y that occurs at the Fermi energy is 3.02, which is below π. With the phase shifts at E_F in radians, the results are:

Impurity   Z   s   V₀ (eV)   δ₀   δ₁   δ₂   δ₃
Zn   1   1.476   4.14   0.614   0.269   0.0278   0.0016
Ga   2   1.986   7.49   0.952   0.625   0.0583   0.0031
Ge   3   2.333   10.35   1.146   1.022   0.0932   0.0046

The l = 1 channel holds 6δ₁/π screening electrons, which is 0.513 for Zn, 1.19 for Ga and 1.95 for Ge. The change in the density of states at E_F for both spins, −2 dξ/dE at fixed V₀, is 0.0604, 0.107 and 0.0972 states per eV per impurity, in the same order.

The Zn well has s < π/2, so ξ(0−) = 0 and its screening electron comes from the continuum. The Ga and Ge wells have π/2 < s < π, so ξ(0−) = −1, and (20) puts their levels at −0.725 eV and −2.28 eV, measured from the band bottom. For Ga the bound level holds two electrons and the net change in the occupied continuum is zero: the l = 0 continuum loses 2 − 2δ₀/π = 1.39 electrons, and the higher channels gain the same number. For Ge the bound level holds two electrons and the continuum supplies the third.

Finally I evaluate both sides of (9) in the l = 0 channel of the Ge well, with g(E) = exp(−2ma²E/ħ²). On the right side ξ₀ = −1 between E_b and 0, and ξ₀ = −δ₀/π above threshold, which gives

exp(κ²) − 1 + (2/π) ∫₀^∞ x exp(−x²) δ₀(x) dx = 2.98.

For the left side I diagonalise the radial H and H₀ with three-point differences, on points spaced by a/20, with the radial function vanishing at r = 0 and r = 4a and with V = −V₀/2 at the point r = a, and sum g over the eigenvalues. The difference of the two sums is 2.98, which agrees with the spectral-shift integral to within one per cent.